# How a defective graphene coating can increase the corrosion of copper: a program that tests the result

```python
"""
Result under test, for a corrosion film that slows both reactions on the metal by
the same factor f and leaves the graphene clean: a defective conducting coating
protects at first, but its mean metal loss later overtakes that of the bare metal.

Symbols (lengths in units of x0, time tau = v0*t/x0, rates in units of v0):
  theta  exposed area fraction        g  cathodic activity of graphene / clean metal
  G      g*(1-theta)/theta            f  active fraction 1/(1+loss) left by the film
  h      loss of bare metal           p  depth of loss inside a defect
  s      b_c/(b_a+b_c), from the anodic and cathodic Tafel slopes
Rate law:       dp/dtau = f**(1-s) * (f+G)**s ; bare metal: h = sqrt(1+2*tau)-1
Late crossover: tau = (2/theta**2)**((2-s)/s) / ((2-s)**(2/s) * G**2)
"""
import math
import numpy as np
from scipy.constants import R, physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

FARADAY = physical_constants["Faraday constant"][0]
temperature = 298.15
thermal_voltage = R * temperature / FARADAY
slope_a, slope_c = 0.060, 0.120              # V per decade
beta_a, beta_c = slope_a / math.log(10), slope_c / math.log(10)
s = slope_c / (slope_a + slope_c)
E_anode_eq, E_cathode_eq = -0.10, 0.60       # V from bare corrosion potential
theta0, g0 = 0.03, 0.3
x0_nm = 1.0
i_bare = 1e-6                                # A/cm2
molar_mass, density = 63.55, 8.96            # g/mol, g/cm3, copper
v0 = i_bare * molar_mass / density / FARADAY * 1e7 * 86400   # nm/day, Cu to Cu(I)


def cathode_ratio(theta, g):
    return g * (1 - theta) / theta


def balanced_rate(p, G, law="sites", back=False):
    """Local dissolution rate from a numerical root of the charge balance."""
    f = 1 / (1 + p)

    def anodic(E):
        k = math.exp(E / beta_a)
        if back:
            k *= -math.expm1(-(E - E_anode_eq) / thermal_voltage)
        return f * k if law == "sites" else k / (1 + p * k)

    def cathodic(E):
        k = (f + G) * math.exp(-E / beta_c)
        if back:
            k *= -math.expm1(4 * (E - E_cathode_eq) / thermal_voltage)
        return k

    low, high = (-0.5, 2.0)
    if back:
        low, high = E_anode_eq + 1e-9, E_cathode_eq - 1e-9
    E = brentq(lambda e: math.log(anodic(e)) - math.log(cathodic(e)),
               low, high, xtol=1e-13)
    return anodic(E)


def formula_rate(p, G):
    f = 1 / (1 + p)
    return f**(1 - s) * (f + G)**s


def time_to_depth(p, G):
    return quad(lambda u: math.exp(u) / formula_rate(math.expm1(u), G),
                0, math.log1p(p), epsabs=0, epsrel=1e-10, limit=200)[0]


def depth_at(tau, G):
    u = brentq(lambda q: time_to_depth(math.expm1(q), G) - tau, 1e-9, 24)
    return math.expm1(u)


def bare_loss(tau):
    return math.sqrt(1 + 2 * tau) - 1


def lead_of_bare(p, theta, G):
    """Positive while the coated metal has lost less than the bare metal."""
    h = theta * p
    return time_to_depth(p, G) / (h + h * h / 2) - 1


def crossover(theta, g):
    G = cathode_ratio(theta, g)
    p = math.exp(brentq(lambda q: lead_of_bare(math.exp(q), theta, G),
                        math.log(1e-3), math.log(1e10)))
    return time_to_depth(p, G), p


def late_crossover(theta, g):
    G = cathode_ratio(theta, g)
    return (2 / theta**2)**((2 - s) / s) / ((2 - s)**(2 / s) * G**2)


def integrate_growth(theta, g, tau_end, law="sites", back=False,
                     stop=False, sample=None):
    """Time integration of coated and bare loss using charge-balance roots."""
    G = cathode_ratio(theta, g)

    def slope(x, y):
        p, h = math.expm1(y[0]), math.expm1(y[1])
        t1 = math.exp(x)
        return [balanced_rate(p, G, law, back) * t1 / (1 + p),
                balanced_rate(h, 0.0, law, back) * t1 / (1 + h)]

    def meet(x, y):
        return theta * math.expm1(y[0]) - math.expm1(y[1])
    meet.direction, meet.terminal = 1, True
    out = solve_ivp(slope, (0, math.log1p(tau_end)), [0.0, 0.0],
                    rtol=1e-8, atol=1e-10, events=meet if stop else None,
                    t_eval=None if sample is None else np.log1p(sample))
    assert out.success
    if stop:
        assert len(out.t_events[0]) == 1
        return math.expm1(out.t_events[0][0])
    return np.expm1(out.y)


# Rate law against roots of the charge balance
for theta in (0.003, 0.03, 0.2):
    for g in (0.0, 0.05, 1.0):
        for p in (0.0, 3.0, 5e3):
            G = cathode_ratio(theta, g)
            assert abs(balanced_rate(p, G) / formula_rate(p, G) - 1) < 1e-8

# Crossover: quadrature against time integration
G0 = cathode_ratio(theta0, g0)
tau_x, p_x = crossover(theta0, g0)
tau_ode = integrate_growth(theta0, g0, 1e6, stop=True)
assert abs(tau_ode / tau_x - 1) < 1e-4

# Late formula: neglected terms shrink as the crossover moves to later times
late_errors = [abs(late_crossover(th, g0) / crossover(th, g0)[0] - 1)
               for th in (0.03, 0.01, 0.003)]
assert late_errors[0] < 0.05 and late_errors[2] < 0.005
assert late_errors[0] > late_errors[1] > late_errors[2]

# Late growth exponent from time integration
late = integrate_growth(theta0, g0, 1e7, sample=np.array([1e6, 1e7 * 0.999]))
span = math.log(0.999e7 / 1e6)
exponent_coated = math.log(late[0, 1] / late[0, 0]) / span
exponent_bare = math.log(late[1, 1] / late[1, 0]) / span
assert abs(exponent_coated - 1 / (2 - s)) < 1e-3
assert abs(exponent_bare - 0.5) < 1e-3

# Exactly one crossing, with protection at the start
for theta, g in ((0.03, 0.3), (0.3, 1.0), (0.1, 0.05), (0.01, 1.0)):
    G = cathode_ratio(theta, g)
    signs = np.sign([lead_of_bare(p, theta, G) for p in np.logspace(-3, 9, 50)])
    assert signs[0] > 0 and signs[-1] < 0
    assert np.count_nonzero(np.diff(signs)) == 1

# Insulating control keeps its advantage
control = integrate_growth(theta0, 0.0, 1e6, sample=np.array([10.0, 1e3, 9e5]))
for loss, tau in zip(control[0], (10.0, 1e3, 9e5)):
    assert abs(loss / bare_loss(tau) - 1) < 1e-5

# A potential-independent ceiling on dissolution removes the crossover
ceiling = integrate_growth(theta0, g0, 1e7, law="ceiling",
                           sample=np.array([10.0, 1e3, tau_x, 9.9e6]))
ceiling_ratio = theta0 * ceiling[0] / ceiling[1]
assert np.all(ceiling_ratio < 1)
assert abs(ceiling_ratio[-1] / theta0 - 1) < 0.01

# Reverse reactions, with forward rates unchanged: the bare initial net rate is
# then slightly below 1
tau_back = integrate_growth(theta0, g0, 1e6, back=True, stop=True)
assert abs(tau_back / tau_x - 1) < 0.05

# Radial charge conservation in a thin water film around one defect
defect_radius, film_thickness = 20e-6, 1e-6  # m
cell_radius = defect_radius / math.sqrt(theta0)


def radial_film(conductivity, p):
    edges = np.concatenate((np.linspace(0, defect_radius, 41),
                            np.geomspace(defect_radius, cell_radius, 121)[1:]))
    centres = (edges[1:] + edges[:-1]) / 2
    area = np.pi * np.diff(edges**2)
    inside = centres < defect_radius
    f = 1 / (1 + p)
    anode_sites = np.where(inside, f, 0.0)
    cathode_sites = np.where(inside, f, g0)
    link = (2 * np.pi * edges[1:-1] * conductivity * film_thickness
            / np.diff(centres))
    lap = np.zeros((len(area), len(area)))
    k = np.arange(len(link))
    lap[k, k] += link
    lap[k + 1, k + 1] += link
    lap[k, k + 1] -= link
    lap[k + 1, k] -= link
    scale = area * i_bare * 1e4
    E = np.full(len(area), beta_a * math.log(formula_rate(p, G0) / f))
    converged = False
    for _ in range(300):
        ia = anode_sites * np.exp(E / beta_a)
        ic = cathode_sites * np.exp(-E / beta_c)
        jac = lap + np.diag(scale * (ia / beta_a + ic / beta_c))
        step = np.linalg.solve(jac, -(lap @ E + scale * (ia - ic)))
        E += np.clip(step, -0.03, 0.03)
        if np.max(np.abs(step)) < 1e-9:
            converged = True
            break
    assert converged
    ia = anode_sites * np.exp(E / beta_a)
    ic = cathode_sites * np.exp(-E / beta_c)
    assert abs(np.sum(area * ia) / np.sum(area * ic) - 1) < 1e-5
    return np.sum(area * ia) / np.sum(area[inside]), np.ptp(E)


start_rate = formula_rate(0.0, G0)
salty_rate, salty_drop = radial_film(0.1, 0.0)
clean_rate, clean_drop = radial_film(1e-4, 0.0)
clean_late_rate, clean_late_drop = radial_film(1e-4, p_x)
cross_rate = formula_rate(p_x, G0)
assert abs(salty_rate / start_rate - 1) < 0.02
assert 1 < clean_rate < 0.8 * start_rate
assert clean_late_rate / cross_rate > clean_rate / start_rate

# Sizes of other neglected effects
oxygen_limit = 4 * FARADAY * 2e-5 * 2.6e-7 / (film_thickness * 100)
largest_local_current = start_rate * i_bare
assert oxygen_limit > 100 * largest_local_current
defect_current = largest_local_current * 1e4 * np.pi * defect_radius**2
sheet_drop = (defect_current * 1000 * math.log(cell_radius / defect_radius)
              / (2 * np.pi))
p_x_nm = p_x * x0_nm
wall_ratio = 2 * p_x_nm * 1e-9 / defect_radius
f_x = 1 / (1 + p_x)
wall_factor = (((1 + wall_ratio) * f_x)**(1 - s)
               * ((1 + wall_ratio) * f_x + G0)**s / cross_rate)
days = x0_nm / v0

print(f"Temperature: {temperature:.2f} K")
print(f"Bare initial corrosion current: {i_bare*1e6:.2f} uA/cm2")
print(f"Copper molar mass: {molar_mass:.2f} g/mol; density: {density:.2f} g/cm3")
print(f"Bare initial recession speed v0: {v0:.2f} nm/day")
print(f"Film length x0: {x0_nm:.2f} nm")
print(f"Tafel slopes: anodic {slope_a*1e3:.0f}, cathodic {slope_c*1e3:.0f} mV/decade")
print(f"Exponent s: {s:.4f}")
print(f"Exposed fraction theta: {theta0:.3f}; graphene activity g: {g0:.2f}")
print(f"Cathode ratio G: {G0:.3f}")
print(f"Initial local rate / bare rate: {start_rate:.3f}")
print(f"Initial mean rate / bare rate: {theta0*start_rate:.4f}")
print(f"Initial potential shift: {beta_a*math.log(start_rate)*1e3:.1f} mV")
print(f"Late growth exponent, defect: {exponent_coated:.4f}; bare: {exponent_bare:.4f}")
print("Losses in nm: bare | insulating mean | graphene mean | graphene defect depth")
for day in (1, 30, 365, 1000):
    tau = day / days
    h, p = bare_loss(tau) * x0_nm, depth_at(tau, G0) * x0_nm
    print(f"  {day} days: {h:.2f} | {theta0*h:.3f} | {theta0*p:.2f} | {p:.1f}")
print(f"Crossover tau: {tau_x:.0f}; by time integration: {tau_ode:.0f}")
print(f"Crossover time: {tau_x*days:.1f} days = {tau_x*days/365.25:.2f} years")
print(f"Crossover time, late formula: {late_crossover(theta0, g0)*days:.1f} days")
print(f"Mean loss at crossover: {theta0*p_x_nm:.1f} nm")
print(f"Defect depth at crossover: {p_x_nm/1e3:.3f} um")
print(f"Active fraction f in defect at crossover: {f_x:.3e}")
print(f"Local rate at crossover / initial bare rate: {cross_rate:.4f}")
print(f"Potential shift at crossover: {beta_a*math.log(cross_rate/f_x)*1e3:.1f} mV")
for theta, g in ((0.03, 0.1), (0.03, 1.0), (0.01, 0.3)):
    print(f"Crossover for theta={theta:.2f}, g={g:.1f}: "
          f"{crossover(theta, g)[0]*days:.0f} days")
print(f"Ceiling film, coated/bare loss at same tau: {ceiling_ratio[2]:.4f}")
print(f"Ceiling film, coated/bare loss at latest tau: {ceiling_ratio[3]:.4f}")
print(f"Equilibrium potentials: anode {E_anode_eq:.2f}, cathode {E_cathode_eq:.2f} V")
print(f"Crossover with reverse reactions, forward rates unchanged: {tau_back*days:.1f} days")
print(f"Defect radius: {defect_radius*1e6:.1f} um; cell radius: {cell_radius*1e6:.1f} um")
print(f"Water film thickness: {film_thickness*1e6:.1f} um")
print(f"Salty film 0.1 S/m, start: local rate {salty_rate:.3f}, "
      f"drop {salty_drop*1e3:.3f} mV")
print(f"Clean film 1e-4 S/m, start: local rate {clean_rate:.3f}, "
      f"drop {clean_drop*1e3:.1f} mV")
print(f"Clean film at crossover depth: local rate {clean_late_rate:.4f}, "
      f"drop {clean_late_drop*1e3:.2f} mV")
print(f"Oxygen-limited current: {oxygen_limit*1e6:.0f} uA/cm2")
print(f"Largest local corrosion current: {largest_local_current*1e6:.2f} uA/cm2")
print(f"Upper estimate of drop in graphene at 1000 ohm/square: {sheet_drop*1e9:.2f} nV")
print(f"Pit wall area / defect area at crossover: {wall_ratio:.3f}")
print(f"Mean rate factor if pit walls are as active as the floor: {wall_factor:.3f}")
print("PASS")
```

Running it gives:

```
Temperature: 298.15 K
Bare initial corrosion current: 1.00 uA/cm2
Copper molar mass: 63.55 g/mol; density: 8.96 g/cm3
Bare initial recession speed v0: 63.51 nm/day
Film length x0: 1.00 nm
Tafel slopes: anodic 60, cathodic 120 mV/decade
Exponent s: 0.6667
Exposed fraction theta: 0.030; graphene activity g: 0.30
Cathode ratio G: 9.700
Initial local rate / bare rate: 4.856
Initial mean rate / bare rate: 0.1457
Initial potential shift: 41.2 mV
Late growth exponent, defect: 0.7500; bare: 0.5002
Losses in nm: bare | insulating mean | graphene mean | graphene defect depth
  1 days: 10.31 | 0.309 | 2.59 | 86.3
  30 days: 60.74 | 1.822 | 33.41 | 1113.7
  365 days: 214.33 | 6.430 | 217.79 | 7259.5
  1000 days: 355.41 | 10.662 | 463.80 | 15460.1
Crossover tau: 21731; by time integration: 21731
Crossover time: 342.1 days = 0.94 years
Crossover time, late formula: 348.6 days
Mean loss at crossover: 207.5 nm
Defect depth at crossover: 6.916 um
Active fraction f in defect at crossover: 1.446e-04
Local rate at crossover / initial bare rate: 0.2387
Potential shift at crossover: 193.1 mV
Crossover for theta=0.03, g=0.1: 3118 days
Crossover for theta=0.03, g=1.0: 29 days
Crossover for theta=0.01, g=0.3: 2993 days
Ceiling film, coated/bare loss at same tau: 0.0301
Ceiling film, coated/bare loss at latest tau: 0.0300
Equilibrium potentials: anode -0.10, cathode 0.60 V
Crossover with reverse reactions, forward rates unchanged: 337.5 days
Defect radius: 20.0 um; cell radius: 115.5 um
Water film thickness: 1.0 um
Salty film 0.1 S/m, start: local rate 4.849, drop 0.159 mV
Clean film 1e-4 S/m, start: local rate 2.765, drop 69.3 mV
Clean film at crossover depth: local rate 0.2214, drop 7.92 mV
Oxygen-limited current: 20069 uA/cm2
Largest local corrosion current: 4.86 uA/cm2
Upper estimate of drop in graphene at 1000 ohm/square: 17.03 nV
Pit wall area / defect area at crossover: 0.692
Mean rate factor if pit walls are as active as the floor: 1.192
PASS
```
